# Surface Potential and Electron Quasi-Fermi Potential in an MOS Structure

A metal gate and an oxide of capacitance $C_{ox}$ per unit area cover a uniform p-type silicon body with acceptor density $N_A$. Depth $x$ runs from the oxide interface into the body. The potential $\psi(x)$ is zero in the neutral body and equals $\psi_s$ at the interface. An $n^+$ contact at the side holds the electron quasi-Fermi potential at $V\ge 0$ above that of the holes. In a transistor, $V$ rises along the channel from source to drain.

The assumptions are these.

- Fields vary much faster with depth than along the channel, so Poisson's equation is one-dimensional.
- Both quasi-Fermi potentials are constant in depth where their carriers matter.
- Acceptors are fully ionized, and oxide charge is fixed.
- The electron density is local, $n=f(\psi-V)$, with $f$ increasing. Holes follow $p=N_Ae^{-\psi/u_t}$, where $u_t=kT/q$.
- The surface is depleted or inverted, with $\psi_s$ many times $u_t$.

The few body electrons, $n_b=f(-V)$, are taken as neutralized, so the charge density is

$$\rho=-q\left[N_A(1-e^{-\psi/u_t})+f(\psi-V)-f(-V)\right].$$

The error in this bookkeeping is below $qn_b$. In the example below $n_b$ is at most $n_i^2/N_A\approx 330\ \mathrm{cm^{-3}}$, against $N_A=3\times10^{17}\ \mathrm{cm^{-3}}$.

## (a) How does the oxide constrain the surface potential?

*Let $Q_s(\psi_s,V)$ be the magnitude of the semiconductor charge per area. Express $d\psi_s/dV$ at fixed gate voltage through the partial derivatives of $Q_s$.*

**Solution.** The flat-band voltage $V_{FB}$ absorbs the work-function difference and the fixed oxide charge. The remaining gate voltage, $U=V_G-V_{FB}$, is shared between silicon and oxide. The gate carries an extra charge $+Q_s$ that balances $-Q_s$ in the silicon, so the oxide takes $Q_s/C_{ox}$:

$$C_{ox}(U-\psi_s)=Q_s(\psi_s,V).$$

With $U$ fixed, differentiation gives

$$-C_{ox}\,d\psi_s=\frac{\partial Q_s}{\partial\psi_s}d\psi_s+\frac{\partial Q_s}{\partial V}dV .$$

Collecting the terms in $d\psi_s$,

$$\frac{d\psi_s}{dV}=\frac{-\,\partial Q_s/\partial V}{C_{ox}+\partial Q_s/\partial\psi_s}. \tag{1}$$

Raising $V$ removes electrons, so $\partial Q_s/\partial V<0$ and the slope is positive.

## (b) What are the inversion and depletion capacitances?

*Separate $Q_s$ into inversion charge $Q_i$ and depletion charge $Q_d$. Find $C_i=(\partial Q_i/\partial\psi_s)_V$ and $C_d=(\partial Q_d/\partial\psi_s)_V$.*

**Solution.** Poisson's equation is $\psi''=-\rho/\varepsilon$, and the field $E=-\psi'$ is positive. Multiplying by $2\psi'$ turns the left side into a derivative:

$$\frac{d(E^2)}{dx}=-\frac{2\rho}{\varepsilon}\frac{d\psi}{dx}.$$

Integration from the body, where $\psi=E=0$, gives

$$E^2(\psi,V)=\frac{2q}{\varepsilon}\int_0^{\psi}\left[N_A(1-e^{-\psi'/u_t})+f(\psi'-V)-f(-V)\right]d\psi'. \tag{2}$$

At fixed $V$, the field at a point of potential $\psi$ does not depend on $\psi_s$. A larger $\psi_s$ extends the same curve $E(\psi)$ to a higher endpoint.

Since $dx=-d\psi/E$, the charges can be summed over potential instead of depth:

$$Q_i=q\int_0^{\psi_s}\frac{n-n_b}{E}\,d\psi,\qquad Q_d=q\int_0^{\psi_s}\frac{N_A-p}{E}\,d\psi .$$

Near $\psi=0$ both numerator and field are proportional to $\psi$, so the integrals are finite. At fixed $V$ the variable $\psi_s$ enters through the upper limit alone. Each derivative is therefore the integrand at the surface:

$$C_i=\frac{q(n_s-n_b)}{E_s},\qquad C_d=\frac{q(N_A-p_s)}{E_s}. \tag{3}$$

The subscript $s$ denotes surface values. Because $Q_s=Q_i+Q_d$, we have $\partial Q_s/\partial\psi_s=C_i+C_d$.

## (c) What is the slope in terms of the three capacitances?

*Evaluate $\partial Q_s/\partial V$ at fixed $\psi_s$ and complete equation (1).*

**Solution.** Gauss's law gives $Q_s=\varepsilon E_s$, so $Q_s^2=\varepsilon^2E_s^2$ follows from (2) at $\psi=\psi_s$. The hole and acceptor terms do not contain $V$. Hence

$$2Q_s\frac{\partial Q_s}{\partial V}=2\varepsilon q\,\frac{\partial}{\partial V}\int_0^{\psi_s}\left[f(\psi-V)-f(-V)\right]d\psi .$$

Since $f$ depends on the difference $\psi-V$, we have $\partial f(\psi-V)/\partial V=-\partial f(\psi-V)/\partial\psi$, which integrates at once. The term $-f(-V)$ has derivative $+f'(-V)$. The integral's derivative is therefore $-(n_s-n_b)+\psi_sf'(-V)$. Dividing by $2Q_s=2\varepsilon E_s$,

$$-\frac{\partial Q_s}{\partial V}=\frac{q(n_s-n_b)}{E_s}(1-r)=C_i(1-r),\qquad r=\frac{\psi_sf'(-V)}{n_s-n_b}.$$

For Boltzmann electrons, $f'=f/u_t$ and $n_s=n_be^{\psi_s/u_t}$, so

$$r=\frac{\psi_s/u_t}{e^{\psi_s/u_t}-1}.$$

This is $7\times10^{-17}$ at $V=0$ in the example, and it falls as $\psi_s$ grows. Neglecting it,

$$\boxed{\frac{d\psi_s}{dV}=\frac{C_i}{C_i+C_d+C_{ox}}} \tag{4}$$

This is a capacitive divider. The electron reservoir at $V$ drives the surface through $C_i$, while $C_{ox}$ ties the surface to the fixed gate and $C_d$ ties it to the fixed body. Boltzmann statistics entered only the estimate of $r$; the form of (4) needs just the local law $n=f(\psi-V)$.

The numerator came from the total charge. The inversion charge alone obeys

$$-\frac{\partial Q_i}{\partial V}=C_i(1-r)+\frac{\partial Q_d}{\partial V}.$$

At fixed $\psi_s$, removing electrons lowers $E(\psi)$. The same potential drop then occupies more depth and uncovers more acceptors, so $\partial Q_d/\partial V>0$. Numerical quadrature of the charge integrals at $V=1.3$ V in the example, with finite differences in $V$, gives $-\partial Q_i/\partial V=1.468$ and $\partial Q_d/\partial V=0.008\ \mathrm{\mu F/cm^2}$. Their difference is $C_i=1.460\ \mathrm{\mu F/cm^2}$.

## (d) How closely does the surface follow in strong inversion?

*For Boltzmann electrons, express $C_i$ through $Q_s$ and find the shortfall of the slope from one.*

**Solution.** The integral in (2) is now elementary. Dropping terms in $e^{-\psi_s/u_t}$ and $n_b$,

$$Q_s^2=2\varepsilon q\left[N_A(\psi_s-u_t)+u_tn_s\right].$$

Solving for $n_s$ and inserting it in $C_i=\varepsilon qn_s/Q_s$ gives

$$C_i=\frac{Q_s^2-2\varepsilon qN_A(\psi_s-u_t)}{2u_tQ_s}. \tag{5}$$

When inversion charge dominates, $C_i\to Q_s/(2u_t)$. If the oxide voltage $Q_s/C_{ox}$ is also many times $2u_t$, then $C_{ox}\ll C_i$. Provided that $C_d\ll C_{ox}$ as well, equation (4) gives

$$1-\frac{d\psi_s}{dV}=\frac{C_{ox}+C_d}{C_i+C_d+C_{ox}}\approx\frac{2u_tC_{ox}}{Q_s}=\frac{2u_t}{U-\psi_s}.$$

The last step uses the oxide relation of part (a). The shortfall is twice the thermal voltage divided by the oxide voltage. The surface follows $V$ closely but not one for one, because a falling inversion charge needs a slightly smaller surface density.

## (e) Why does the surface potential saturate, and where?

*Show that the slope vanishes with $Q_i$, and find the limiting potential.*

**Solution.** The integrand in (2) is positive, so $E$ increases with $\psi$ and $E\le E_s$. Replacing $E$ by $E_s$ in $Q_i$ can only reduce the integral. For Boltzmann electrons,

$$Q_i\ge\frac{q}{E_s}\int_0^{\psi_s}(n-n_b)\,d\psi=\frac{q}{E_s}\left[u_t(n_s-n_b)-n_b\psi_s\right]=u_tC_i(1-r).$$

Neglecting $r$ again, $C_i\le Q_i/u_t$. Dropping $C_i$ from the denominator of (4) then gives

$$\frac{d\psi_s}{dV}\le\frac{Q_i}{u_t(C_{ox}+C_d)}. \tag{6}$$

No inversion charge means no coupling to $V$. It remains to show that raising $V$ removes the charge. Electrons add to $Q_s$, so the oxide relation requires

$$C_{ox}(U-\psi_s)\ge\sqrt{2\varepsilon qN_A(\psi_s-u_t)} .$$

The left side falls with $\psi_s$ and the right side rises, so $\psi_s$ cannot exceed the value $\psi_{sat}$ at which they are equal. With $\psi_s$ bounded, $n_s\propto e^{(\psi_s-V)/u_t}$ goes to zero as $V$ grows, and $Q_i$ goes with it.

Define $\gamma=\sqrt{2\varepsilon qN_A}/C_{ox}$ and $y=\sqrt{\psi_{sat}-u_t}$. Equality reads $U-u_t-y^2=\gamma y$, a quadratic whose positive root gives

$$\psi_{sat}=u_t+\left[-\frac{\gamma}{2}+\sqrt{\frac{\gamma^2}{4}+U-u_t}\right]^2. \tag{7}$$

## (f) How sharp is the saturation?

*Find the slope well beyond the knee and the rise that remains.*

**Solution.** Let $\phi_F=u_t\ln(N_A/n_i)$. The body electron density at $V=0$ is $n_i^2/N_A=N_Ae^{-2\phi_F/u_t}$, so

$$n_s=N_Ae^{(\psi_s-V-2\phi_F)/u_t}.$$

Define $V_P=\psi_{sat}-2\phi_F$. When $V-V_P$ is several $u_t$, $\psi_s$ may be replaced by $\psi_{sat}$, which gives $n_s\approx N_Ae^{-(V-V_P)/u_t}$. By (3), $C_i/C_d=n_s/N_A$, and $C_i$ is negligible in the denominator of (4):

$$\frac{d\psi_s}{dV}\approx\frac{C_d}{C_d+C_{ox}}\,e^{-(V-V_P)/u_t}. \tag{8}$$

Here $C_d$ is constant at its saturated value. Integrating (8) from $V$ to infinity gives

$$\psi_{sat}-\psi_s(V)\approx u_t\frac{d\psi_s}{dV}. \tag{9}$$

Saturation is thus an exponential approach with decay voltage $u_t$. At any finite $V$ some inversion charge and some slope remain.

## (g) What do the numbers look like for a transistor?

*Take $T=300$ K, a 5 nm oxide, $N_A=3\times10^{17}\ \mathrm{cm^{-3}}$, $n_i=10^{10}\ \mathrm{cm^{-3}}$ and $U=3$ V, with relative permittivities 11.7 for silicon and 3.9 for the oxide. Trace $\psi_s$ as $V$ rises.*

**Solution.** These inputs give $u_t=25.85$ mV, $C_{ox}=0.6906\ \mathrm{\mu F/cm^2}$, $\gamma=0.4569\ \mathrm{V^{1/2}}$ and $2\phi_F=0.890$ V. Equation (7) becomes

$$\psi_{sat}=0.0259+\left[-0.2285+\sqrt{0.0522+2.9741}\right]^2=2.309\ \mathrm{V},$$

and $V_P=2.309-0.890=1.419$ V.

The table comes from a finite-difference solution of Poisson's equation with Boltzmann electrons. The slope was found by shifting $V$ by $\pm0.2$ mV at fixed gate voltage. The capacitances were found separately, by shifting the gate voltage at fixed $V$ and summing the charges.

| $V$ (V) | $\psi_s$ (V) | $Q_i$ (µC/cm²) | $C_i$ (µF/cm²) | slope |
|---|---|---|---|---|
| 0 | 1.058 | 1.029 | 24.46 | 0.971 |
| 0.5 | 1.541 | 0.624 | 16.60 | 0.957 |
| 1.0 | 2.010 | 0.240 | 7.63 | 0.909 |
| 1.3 | 2.260 | 0.0395 | 1.460 | 0.649 |
| 1.4 | 2.304 | 0.00458 | 0.175 | 0.181 |
| 1.5 | 2.309 | 0.000119 | 0.00458 | 0.0057 |

At $V=0$, $C_d=0.037\ \mathrm{\mu F/cm^2}$, and the divider gives

$$\frac{24.46}{24.46+0.037+0.691}=0.971 .$$

The shortfall is 0.029. The strong-inversion estimate is $2(0.02585)/(3-1.058)=0.027$; it is slightly low because it leaves out the depletion charge and $C_d$.

At $V=1.3$ V, $C_d=0.097\ \mathrm{\mu F/cm^2}$ and the divider gives $1.460/2.248=0.649$. The surface is already falling behind, although $V$ is still 0.12 V below $V_P$. What matters is when $C_i$ becomes comparable with $C_{ox}+C_d$.

At $V=1.5$ V, $C_d=0.104\ \mathrm{\mu F/cm^2}$, and (6) bounds the slope by $1.19\times10^{-4}/(0.02585\times0.795)=0.0058$. The actual 0.0057 lies close to the bound because the few remaining electrons sit within about $u_t$ of the surface potential, where the field hardly changes, and because $C_i$ is now small beside $C_{ox}+C_d$.

At $V=1.6$ V, equation (8) gives

$$\frac{0.104}{0.795}\,e^{-(1.6-1.419)/0.02585}=1.2\times10^{-4},$$

and (9) leaves a rise of 3.1 µV. Over the first volt of $V$ the surface rises by 0.952 V; between 1.4 and 2.5 V it rises by less than 6 mV.

## (h) How far does this carry over to a real device?

*Assess the assumptions for these numbers.*

**Solution.** The parameters are rough typical values for a silicon input/output transistor with a supply near 2.5 V. With an $n^+$ gate, $V_{FB}$ is roughly $-1$ V, so $U=3$ V means a gate voltage near 2 V. The assumptions that fail most clearly at the source are Boltzmann statistics and a classical electron density. The model's surface density there, $2.0\times10^{20}\ \mathrm{cm^{-3}}$, is seven times the conduction-band effective density $N_c=2.8\times10^{19}\ \mathrm{cm^{-3}}$. Repeating the Poisson solution with Fermi–Dirac electrons lowers $C_i$ from 24.5 to 14.4 µF/cm², raises $\psi_s$ from 1.058 to 1.080 V and lowers the slope from 0.971 to 0.952. Quantum confinement acts in the same direction. A rough estimate with one subband of a triangular well, in the field $(Q_d+Q_i/2)/\varepsilon$, gives $\psi_s\approx1.18$ V and a slope near 0.93.

That estimate uses two valleys with masses $0.92m_0$ normal to the surface and $0.19m_0$ in the plane. A self-consistent solution of the Schrödinger and Poisson equations, with all six valleys and several subbands, moves the results to about 1.20 V and 0.91 for a hard wall at the oxide. Confinement makes the density nonlocal, so the proof of (4) does not cover it. Near saturation, a subband at energy $qE_0$ with $D$ states per area and volt holds $DE_{s}e^{-E_0/u_t}/N_c$ times the classical charge. With this subband alone, the exponential tail of part (f) therefore moves down in $V$ by $E_0-u_t\ln(DE_{s}/N_c)\approx80$ mV. Counting the higher subbands and the other four valleys reduces the tail shift to about 70 mV for a hard wall.

Other corrections depend on the gate, the oxide and the temperature.

- A polysilicon gate doped to $10^{20}\ \mathrm{cm^{-3}}$ is itself depleted. The full-depletion formula $Q_s^2/(2q\varepsilon N_{gate})$ gives a drop of 54 mV at $V=0$. That is only about $2u_t$, so electrons remaining in the depleted layer matter; including them with Fermi–Dirac statistics raises the drop to about 90 mV.
- The oxide field at $V=0$ is 3.9 MV/cm, below a rough breakdown field of 10 MV/cm. For a 3.1 eV barrier and mass $0.5m_0$, the semiclassical tunnelling exponent is 52, so gate leakage is negligible here.
- The saturated silicon surface field is 0.46 MV/cm. For band-to-band tunnelling through a 1.12 eV gap, a two-band model with mass $0.2m_0$ at both band edges gives an exponent near 46 if this field is taken as uniform, and about 54 when the field falls with depth as it does in the depletion layer. The gap of silicon is indirect, so this is only a rough guide. Avalanche multiplication is less safely excluded, since it begins in silicon at fields of this order.
- At 400 K and the same $U$, with $n_i\propto T^{3/2}e^{-E_g/2kT}$ and a fixed gap $E_g=1.12$ eV, $\psi_{sat}$ changes by about 1 mV. $V_P$ rises to 1.53 V, because $2\phi_F$ falls. The real gap shrinks on heating, which raises $n_i$ further and puts $V_P$ near 1.56 V.
- Acceptors are fully ionized in the depleted layer but not in the neutral body. For boron at this density and 300 K about 84% are ionized there, which shifts the body Fermi level by about 4 mV.

A further restriction is geometric. Lateral flux through a depletion layer of width $W$ competes with the oxide's hold on the surface. Balancing $\varepsilon W\,\partial^2\psi_s/\partial y^2$ against $C_{ox}\psi_s$ gives a lateral length $\sqrt{\varepsilon W/C_{ox}}$. With $W=100$ nm this is 39 nm, so (4) requires a channel many times longer and a point several such lengths from the junctions.

When the drain is biased above $V_P$, the potential must still climb from the plateau to that of the $n^+$ drain. It does so in a two-dimensional region that this model omits. Current also prevents $Q_i$ from vanishing there, since carriers of finite velocity must carry it. The plateau belongs to the local, one-dimensional MOS relation and does not extend into the drain.

Numbers in the example were calculated in double precision.
